# Forbes's Orthodoxy Test for Field-Emission Data and a Spurious Enhancement Factor: verification in Python

```python
"""Field-emission orthodoxy test on synthetic current-voltage data.

Result under test: the slope S of ln(I/V^2) against 1/V gives the scaled
barrier field f = -0.95*eta*V/S, where f = F/F_R, F is the local surface
field, F_R = phi^2/c2 is the field that removes the barrier at the Fermi
level, and eta = b*c2/sqrt(phi).  Values of f outside accepted limits flag
an enhancement factor gamma = F*gap/V that may be spurious.
Units: eV, nm, V/nm, V, A.  phi: work function; b, c2: universal constants.
Currents are generated by integrating the tunnelling probability over energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

q, m, hbar, h = const.e, const.m_e, const.hbar, const.h
DECAY = 2 * np.sqrt(2 * m * q) / hbar * 1e-9       # eV^-1/2 nm^-1
IMAGE = q / (16 * np.pi * const.epsilon_0) * 1e9   # eV nm
B_FN = 2 * DECAY / 3                               # eV^-3/2 V/nm
C2 = 4 * IMAGE                                     # eV^2 nm/V
A_FN = q**3 / (8 * np.pi * h) / q                  # A eV V^-2
SUPPLY = 4 * np.pi * m * q**3 / h**3               # A m^-2 eV^-2

PHI, GAP, GAMMA, AREA = 4.5, 1.0e5, 500.0, 1.0e5   # eV, nm, 1, nm^2
TEMP, TIP_RADIUS, R_SERIES = 300.0, 20.0, 1.0e8    # K, nm, ohm
S_T = 0.95
F_REF = PHI**2 / C2
ETA = B_FN * C2 / np.sqrt(PHI)


def barrier_action(height, field, radius=np.inf, nodes=48):
    """WKB exponent G for barriers of given zero-field heights."""
    height = np.atleast_1d(np.asarray(height, dtype=float))

    def excess(x):
        return (height - field * x / (1 + x / radius)
                - IMAGE / (x * (1 + x / (2 * radius))))

    top = np.sqrt(IMAGE / field) * np.ones_like(height)
    in_lo, in_hi = 0.5 * IMAGE / height, top.copy()
    out_lo, out_hi = top.copy(), height / (field - height / radius)
    for _ in range(50):
        mid = 0.5 * (in_lo + in_hi)
        inside = excess(mid) > 0
        in_hi = np.where(inside, mid, in_hi)
        in_lo = np.where(inside, in_lo, mid)
        mid = 0.5 * (out_lo + out_hi)
        inside = excess(mid) > 0
        out_lo = np.where(inside, mid, out_lo)
        out_hi = np.where(inside, out_hi, mid)
    z, w = np.polynomial.legendre.leggauss(nodes)
    theta = 0.5 * np.pi * z[:, None]
    centre, half = 0.5 * (in_hi + out_lo), 0.5 * (out_lo - in_hi)
    x = centre + half * np.sin(theta)
    root = np.sqrt(np.clip(excess(x), 0, None))
    return DECAY * np.sum(0.5 * np.pi * w[:, None] * half
                          * np.cos(theta) * root, axis=0)


def current_density(field, temp=TEMP, radius=np.inf, nodes=40):
    """Emission current density in A/m^2; energies from the Fermi level."""
    z, w = np.polynomial.legendre.leggauss(nodes)
    edges = [-4.0, -0.5, 0.0, 0.5]
    energy = np.concatenate([0.5 * (lo + hi) + 0.5 * (hi - lo) * z
                             for lo, hi in zip(edges[:-1], edges[1:])])
    weight = np.concatenate([0.5 * (hi - lo) * w
                             for lo, hi in zip(edges[:-1], edges[1:])])
    if temp > 0:
        kt = const.k * temp / q
        supply = kt * np.logaddexp(0, -energy / kt)
    else:
        supply = np.maximum(-energy, 0)
    action = barrier_action(PHI - energy, field, radius, nodes + 8)
    return SUPPLY * np.sum(weight * supply / (1 + np.exp(action)))


def local_field(voltage):
    return GAMMA * voltage / GAP


def classify(f_low, f_up):
    if f_low <= 0.10 or f_up >= 0.75:
        return "fail"
    if f_low >= 0.15 and f_up <= 0.45:
        return "pass"
    return "inconclusive"


def orthodoxy(voltage, current, phi=PHI, gap=GAP):
    """Regression, scaled fields at the data ends, gamma and verdict."""
    x, y = 1 / voltage, np.log(current / voltage**2)
    slope, intercept = np.polyfit(x, y, 1)
    r2 = 1 - np.sum((y - slope * x - intercept)**2) / np.sum((y - y.mean())**2)
    result = dict(slope=slope, r2=r2)
    if slope >= 0:
        result.update(low=np.nan, up=np.nan, gamma=np.nan, verdict="fail")
        return result
    scaled = -S_T * B_FN * C2 / np.sqrt(phi) * voltage / slope
    result.update(low=scaled.min(), up=scaled.max(),
                  gamma=-S_T * B_FN * phi**1.5 * gap / slope)
    result["verdict"] = classify(result["low"], result["up"])
    return result


# Barrier top: numerical maximum against phi*(1 - sqrt(f))
x_grid = np.linspace(0.02, 3, 200001)
for f in (0.15, 0.3, 0.75, 1.0):
    top_energy = np.max(PHI - f * F_REF * x_grid - IMAGE / x_grid)
    assert abs(top_energy - PHI * (1 - np.sqrt(f))) < 1e-6


# Barrier function and slope factor: quadrature against simple formulas
def v_numeric(f):
    field = f * F_REF
    return barrier_action(PHI, field)[0] * field / (B_FN * PHI**1.5)


f_test = np.linspace(0.05, 0.9, 18)
v_exact = np.array([v_numeric(f) for f in f_test])
dv = np.array([(v_numeric(f + 1e-3) - v_numeric(f - 1e-3)) / 2e-3
               for f in f_test])
v_error = np.max(np.abs(v_exact - (1 - f_test + f_test * np.log(f_test) / 6)))
s_error = np.max(np.abs(v_exact - f_test * dv - (1 - f_test / 6)))
assert v_error < 0.004 and s_error < 0.006


# Closed current-density law and temperature factor against integration
def t_factor(f):
    return 1 + f / 9 - f * np.log(f) / 18


law_ratio, heat_ratio = [], []
for volt in (700.0, 1000.0):
    field = local_field(volt)
    f = field / F_REF
    cold = current_density(field, temp=0)
    law = (A_FN / PHI * (field * 1e9)**2 / t_factor(f)**2
           * np.exp(-v_numeric(f) * ETA / f))
    law_ratio.append(cold / law)
    width = 2 * field / (3 * B_FN * np.sqrt(PHI) * t_factor(f))
    p = const.k * TEMP / q / width
    heat_ratio.append(current_density(field) / cold)
    # the closed law linearizes the exponent in energy: a few per cent
    assert abs(law_ratio[-1] - 1) < 0.12
    assert abs(heat_ratio[-1] / (np.pi * p / np.sin(np.pi * p)) - 1) < 0.01
fine = current_density(local_field(1000.0), nodes=80)
mesh_shift = abs(current_density(local_field(1000.0)) / fine - 1)
assert mesh_shift < 1e-5

# Emitter characteristic, then the circuit with a series resistance
v_table = np.linspace(450, 1350, 91)
log_current = CubicSpline(v_table, [
    np.log(AREA * 1e-18 * current_density(local_field(v))) for v in v_table])
direct = AREA * 1e-18 * current_density(local_field(803.7))
assert abs(np.exp(log_current(803.7)) / direct - 1) < 1e-5


def emitter_voltage(measured, resistance):
    return np.array([brentq(
        lambda v: v + resistance * np.exp(log_current(v)) - vm, 450, vm,
        xtol=1e-10) for vm in np.atleast_1d(measured)])


volts = np.linspace(700.0, 1000.0, 13)
i_sound = np.exp(log_current(volts))
v_emit = emitter_voltage(volts, R_SERIES)
i_flawed = np.exp(log_current(v_emit))
sound, flawed = orthodoxy(volts, i_sound), orthodoxy(volts, i_flawed)
repaired = orthodoxy(v_emit, i_flawed)
f_true = local_field(volts) / F_REF
assert sound["verdict"] == "pass" and flawed["verdict"] == "fail"
assert abs(sound["low"] / f_true[0] - 1) < 0.03
assert abs(sound["up"] / f_true[-1] - 1) < 0.03
assert flawed["gamma"] > 2 * GAMMA
assert repaired["verdict"] == "pass"
assert abs(repaired["gamma"] / GAMMA - 1) < 0.04
# smallest slope factor allowed for a real barrier is about 5/6
f_up_cautious = flawed["up"] * (5 / 6) / S_T
assert f_up_cautious > 0.75

# Local slope with resistance: finite difference against the circuit formula
v_mid, dv_mid = 850.0, 0.05
near = np.array([v_mid - dv_mid, v_mid + dv_mid])
y_near = np.log(np.exp(log_current(emitter_voltage(near, R_SERIES))) / near**2)
slope_fd = (y_near[1] - y_near[0]) / (1 / near[1] - 1 / near[0])
v_d = emitter_voltage(v_mid, R_SERIES)[0]
growth = float(log_current(v_d, 1))
feedback = R_SERIES * np.exp(log_current(v_d)) * growth
slope_formula = 2 * v_mid - v_mid**2 * growth / (1 + feedback)
assert abs(slope_fd / slope_formula - 1) < 1e-3

# Resistance sweep
sweep = []
for res in (0.0, 1e6, 1e7, 3e7, 1e8):
    amps = np.exp(log_current(emitter_voltage(volts, res)))
    sweep.append((res, orthodoxy(volts, amps)))
assert np.all(np.diff([r["gamma"] for _, r in sweep]) > 0)

# Stability of both verdicts under 5 % random current noise
rng = np.random.default_rng(7)
repeats = 1500
noisy = {}
for name, amps in (("sound", i_sound), ("flawed", i_flawed)):
    runs = [orthodoxy(volts, amps * np.exp(0.05 * rng.standard_normal(13)))
            for _ in range(repeats)]
    wanted = "pass" if name == "sound" else "fail"
    noisy[name] = (np.std([r["up"] for r in runs]),
                   np.mean([r["verdict"] == wanted for r in runs]))
    assert noisy[name][1] > 0.95

# Effects outside the model
i_cold = np.array([current_density(local_field(v), temp=0) for v in volts])
i_curved = np.array([current_density(local_field(v), radius=TIP_RADIUS)
                     for v in volts])
cold_fit, curved_fit = orthodoxy(volts, i_cold), orthodoxy(volts, i_curved)
assert curved_fit["verdict"] == "pass"
node, wt = np.polynomial.hermite_e.hermegauss(9)
i_spread = sum(w * np.exp(log_current(volts * (1 + 0.05 * z)))
               for z, w in zip(node, wt)) / wt.sum()
spread_fit = orthodoxy(volts, i_spread)
# Space charge outside a sphere emitting over its whole surface, with a
# concentric anode; integration variable u = sqrt(1 - radius/r)
f_top = local_field(volts[-1])
speed = np.sqrt(2 * q * f_top * TIP_RADIUS / m)
ratio = TIP_RADIUS / GAP
integral = quad(lambda u: 2 * ((1 - u * u) - ratio) / (1 - ratio)
                / (1 - u * u)**2, 0, np.sqrt(1 - ratio), limit=200)[0]
charge_drop = (current_density(f_top) / const.epsilon_0
               * TIP_RADIUS * 1e-9 * integral / speed) / (f_top * 1e9)

print(f"b = {B_FN:.5f} eV^-3/2 V/nm; c2 = {C2:.5f} eV^2 nm/V")
print(f"phi = {PHI} eV; F_R = {F_REF:.3f} V/nm; eta = {ETA:.4f}; s_t = {S_T}")
print(f"gap = {GAP/1e3:.0f} um; true gamma = {GAMMA:.0f}; "
      f"area = {AREA:.1e} nm^2; T = {TEMP:.0f} K")
print(f"series resistance of flawed set = {R_SERIES/1e6:.0f} Mohm")
print(f"largest error, f 0.05-0.9: v {v_error:.4f}; s {s_error:.4f}")
for f in (0.10, 0.15, 0.45, 0.75):
    print(f"limit f = {f:.2f}: F = {f*F_REF:.2f} V/nm, "
          f"J = {current_density(f*F_REF)/1e4:.2e} A/cm^2")
print(f"J integral / closed law at 0 K: 700 V {law_ratio[0]:.3f}; "
      f"1000 V {law_ratio[1]:.3f}")
print(f"J(300 K)/J(0 K): 700 V {heat_ratio[0]:.3f}; 1000 V {heat_ratio[1]:.3f}")
print(f"relative shift of J on doubling the mesh = {mesh_shift:.1e}")
print("V (V) | I sound (A) | I flawed (A) | emitter voltage, flawed (V)")
for row in zip(volts, i_sound, i_flawed, v_emit):
    print("{:.0f} | {:.4e} | {:.4e} | {:.2f}".format(*row))
print(f"true f, sound set: {f_true[0]:.4f} to {f_true[-1]:.4f}")
for name, r in (("sound", sound), ("flawed", flawed), ("repaired", repaired)):
    print(f"{name}: S = {r['slope']:.1f} V, r^2 = {r['r2']:.4f}, "
          f"f = {r['low']:.4f} to {r['up']:.4f}, "
          f"gamma = {r['gamma']:.1f}, {r['verdict']}")
print(f"flawed gamma / true gamma = {flawed['gamma']/GAMMA:.2f}")
print(f"flawed f_up with smallest s (about 5/6) = {f_up_cautious:.3f}")
print(f"at 850 V, flawed: V_d = {v_d:.2f} V, g = {growth:.5f} 1/V, "
      f"R*I*g = {feedback:.3f}")
print(f"local slope at 850 V: difference {slope_fd:.1f} V, "
      f"formula {slope_formula:.1f} V")
for res, r in sweep:
    print(f"R = {res/1e6:.0f} Mohm: f = {r['low']:.3f} to {r['up']:.3f}, "
          f"gamma = {r['gamma']:.0f}, {r['verdict']}")
for name, (sd, share) in noisy.items():
    print(f"5 % noise, {name}: sd of f_up = {sd:.4f}, "
          f"expected verdict in {100*share:.1f} % of {repeats} runs")
wrong_gap = orthodoxy(volts, i_sound, gap=4 * GAP)
print(f"sound data, gap entered as 400 um: gamma = {wrong_gap['gamma']:.0f}, "
      f"f_up = {wrong_gap['up']:.4f}, {wrong_gap['verdict']}")
for name, r in (("0 K", cold_fit), ("20 nm tip radius", curved_fit),
                ("5 % gamma spread", spread_fit)):
    print(f"sound set, {name}: f = {r['low']:.4f} to {r['up']:.4f}, "
          f"gamma = {r['gamma']:.1f}, {r['verdict']}")
for phi in (4.2, 4.8):
    r, bad = orthodoxy(volts, i_sound, phi), orthodoxy(volts, i_flawed, phi)
    print(f"phi taken as {phi} eV: sound f_up = {r['up']:.4f}, "
          f"gamma = {r['gamma']:.1f}; flawed f_up = {bad['up']:.3f}")
print(f"space-charge field reduction, one isolated sphere at the surface field of the 1000 V sound point = "
      f"{100*charge_drop:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
b = 6.83089 eV^-3/2 V/nm; c2 = 1.43996 eV^2 nm/V
phi = 4.5 eV; F_R = 14.063 V/nm; eta = 4.6368; s_t = 0.95
gap = 100 um; true gamma = 500; area = 1.0e+05 nm^2; T = 300 K
series resistance of flawed set = 100 Mohm
largest error, f 0.05-0.9: v 0.0024; s 0.0035
limit f = 0.10: F = 1.41 V/nm, J = 4.21e-10 A/cm^2
limit f = 0.15: F = 2.11 V/nm, J = 2.88e-03 A/cm^2
limit f = 0.45: F = 6.33 V/nm, J = 7.44e+06 A/cm^2
limit f = 0.75: F = 10.55 V/nm, J = 7.27e+08 A/cm^2
J integral / closed law at 0 K: 700 V 0.964; 1000 V 0.951
J(300 K)/J(0 K): 700 V 1.050; 1000 V 1.025
relative shift of J on doubling the mesh = 7.7e-14
V (V) | I sound (A) | I flawed (A) | emitter voltage, flawed (V)
700 | 9.9089e-07 | 3.5165e-07 | 664.84
725 | 1.9502e-06 | 4.9169e-07 | 675.83
750 | 3.6736e-06 | 6.4829e-07 | 685.17
775 | 6.6510e-06 | 8.1785e-07 | 693.22
800 | 1.1616e-05 | 9.9759e-07 | 700.24
825 | 1.9634e-05 | 1.1855e-06 | 706.45
850 | 3.2208e-05 | 1.3799e-06 | 712.01
875 | 5.1409e-05 | 1.5796e-06 | 717.04
900 | 8.0022e-05 | 1.7839e-06 | 721.61
925 | 1.2171e-04 | 1.9919e-06 | 725.81
950 | 1.8123e-04 | 2.2031e-06 | 729.69
975 | 2.6457e-04 | 2.4171e-06 | 733.29
1000 | 3.7927e-04 | 2.6335e-06 | 736.65
true f, sound set: 0.2489 to 0.3555
sound: S = -12211.9 V, r^2 = 1.0000, f = 0.2525 to 0.3607, gamma = 507.3, pass
flawed: S = -2896.0 V, r^2 = 0.9592, f = 1.0648 to 1.5211, gamma = 2139.1, fail
repaired: S = -12329.7 V, r^2 = 1.0000, f = 0.2375 to 0.2632, gamma = 502.4, pass
flawed gamma / true gamma = 4.28
flawed f_up with smallest s (about 5/6) = 1.334
at 850 V, flawed: V_d = 712.01 V, g = 0.02711 1/V, R*I*g = 3.741
local slope at 850 V: difference -2431.6 V, formula -2431.6 V
R = 0 Mohm: f = 0.253 to 0.361, gamma = 507, pass
R = 1 Mohm: f = 0.344 to 0.491, gamma = 691, inconclusive
R = 10 Mohm: f = 0.571 to 0.815, gamma = 1146, fail
R = 30 Mohm: f = 0.768 to 1.097, gamma = 1543, fail
R = 100 Mohm: f = 1.065 to 1.521, gamma = 2139, fail
5 % noise, sound: sd of f_up = 0.0031, expected verdict in 100.0 % of 1500 runs
5 % noise, flawed: sd of f_up = 0.0563, expected verdict in 100.0 % of 1500 runs
sound data, gap entered as 400 um: gamma = 2029, f_up = 0.3607, pass
sound set, 0 K: f = 0.2514 to 0.3591, gamma = 505.0, pass
sound set, 20 nm tip radius: f = 0.2284 to 0.3262, gamma = 458.8, pass
sound set, 5 % gamma spread: f = 0.2624 to 0.3749, gamma = 527.2, pass
phi taken as 4.2 eV: sound f_up = 0.3734, gamma = 457.4; flawed f_up = 1.574
phi taken as 4.8 eV: sound f_up = 0.3493, gamma = 558.8; flawed f_up = 1.473
space-charge field reduction, one isolated sphere at the surface field of the 1000 V sound point = 0.26 %
done: every assertion held
```
